# Shared potential and fragment chemical potentials in partition density functional theory, part 2

A molecule on $L$ lattice sites is divided into fragments $\alpha$ by splitting its potential, $v=\sum_\alpha v_\alpha$. Densities $n$ and potentials $u$ are site vectors, with $0<n_i<2$, $N=\sum_i n_i$, $N_\alpha=\sum_i n_{\alpha,i}$, and

$$\hat H[u]=\hat T+\hat W+u\cdot\hat n,\qquad \hat n_i=\hat n_{i\uparrow}+\hat n_{i\downarrow},\qquad \hat N=\sum_i\hat n_i, \tag{1}$$

For the open Hubbard chain, $\hat T=-t\sum_{i\sigma}(c^\dagger_{i\sigma}c_{i+1,\sigma}+\text{h.c.})$ and $\hat W=U\sum_i\hat n_{i\uparrow}\hat n_{i\downarrow}$; $t$ is the example's energy unit. $E_M[u]$ is the ground energy in the $M$-electron sector, $E_0=0$; a block has fixed $(N_\uparrow,N_\downarrow)$. Fragment states are ensembles $\Gamma_\alpha$:

$$E_\alpha[n_\alpha]=\min_{\Gamma\to n_\alpha}\mathrm{Tr}\,\Gamma\hat H[v_\alpha], \tag{2}$$

$$E_f[n]=\min_{\sum_\alpha n_\alpha=n}\ \sum_\alpha E_\alpha[n_\alpha]=\min_{\{\Gamma_\alpha\}\to n}\ \sum_\alpha \mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha]. \tag{3}$$

Mixing ensembles gives

$$E_f[\lambda n+(1-\lambda)n']\le\lambda E_f[n]+(1-\lambda)E_f[n'],\qquad 0\le\lambda\le1. \tag{4}$$

At mean number $\nu$, with sector weights $c_M$,

$$\bar E(\nu;u)=\min\Big\{\sum_M c_M E_M[u]\ :\ c_M\ge0,\ \sum_M c_M=1,\ \sum_M c_M M=\nu\Big\}. \tag{5}$$

If $E_M$ is convex in $M$, for integer $p$

$$\bar E(p+\omega;u)=(1-\omega)E_p[u]+\omega E_{p+1}[u],\qquad 0\le\omega\le1. \tag{6}$$

The slopes are

$$\mu^-(\nu;u)=\frac{\partial\bar E}{\partial\nu}\Big|_{\nu-0},\qquad \mu^+(\nu;u)=\frac{\partial\bar E}{\partial\nu}\Big|_{\nu+0},\qquad \mu^-\le\mu^+, \tag{7}$$

with $\mu^-=-\infty$ at $\nu=0$. The density multiplier $w$ enters

$$\mathcal L[\{\Gamma_\alpha\},w]=\sum_\alpha\mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha]+w\cdot\Big(\sum_\alpha n[\Gamma_\alpha]-n\Big)=\sum_\alpha\mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha+w]-w\cdot n. \tag{8}$$

Its minimum over ensembles is

$$D[w]=\sum_\alpha\Omega[v_\alpha+w]-w\cdot n,\qquad \Omega[u]=\min_M E_M[u], \tag{9}$$

$$D[w]\le E_f[n]. \tag{10}$$

A subgradient $g$ obeys $E_f[n']\ge E_f[n]+g\cdot(n'-n)$ for all $n'$, and exists at interior $n$. With $w=-g$, ensembles of total density $n'$ give

$$\mathcal L\ge E_f[n']+w\cdot(n'-n)\ge E_f[n]. \tag{11}$$

$$E_f[n]=\max_w D[w],\qquad w\ \text{maximizes}\ D\iff -w\ \text{is a subgradient of}\ E_f\ \text{at}\ n. \tag{12}$$

Write $w=v_p-\mu$ (shifting $v_p$ and $\mu$ together is a gauge choice), $u_\alpha=v_\alpha+v_p$, $\varphi_\alpha(\nu)=\bar E(\nu;u_\alpha)-\mu\nu$. Optimal ensembles obey

$$\Omega[v_\alpha+w]=\mathrm{Tr}\,\Gamma_\alpha\big(\hat H[u_\alpha]-\mu\hat N\big)\ge\varphi_\alpha(N_\alpha)\ge\min_\nu\varphi_\alpha(\nu)=\Omega[v_\alpha+w]. \tag{15}$$

Hence

$$\mu_\alpha^-\le\mu\le\mu_\alpha^+\quad\text{for every }\alpha,\qquad \mu^\pm_\alpha=\mu^\pm(N_\alpha;v_\alpha+v_p). \tag{16}$$

For fractional $N_\alpha$ in the convex case,

$$\mu=E_{p_\alpha+1}[v_\alpha+v_p]-E_{p_\alpha}[v_\alpha+v_p],\qquad p_\alpha<N_\alpha<p_\alpha+1. \tag{17}$$

Some $\mu$ satisfies (16) when

$$\max_\alpha\mu^-_\alpha\le\min_\alpha\mu^+_\alpha. \tag{18}$$

For two maximizers $w,w'$ and $\delta=w-w'$, every occupied state $\Psi$ obeys

$$(\delta\cdot\hat n)\,\Psi=\kappa_\alpha\Psi,\qquad \kappa_\alpha=\Omega[v_\alpha+w]-\Omega[v_\alpha+w']. \tag{19}$$

On the chain, block ground states are nondegenerate without zero amplitudes, so for non-uniform $n$ $\delta$ is constant. If some fragment occupies two sectors, $w$ is unique; otherwise $v_p$ is unique in a fixed gauge and

$$w=v_p-\mu,\qquad \mu\in\big[\mu_<,\mu_>\big],\qquad \mu_<=\max_\alpha\mu^-_\alpha,\quad \mu_>=\min_\alpha\mu^+_\alpha. \tag{21}$$

### Functional derivatives and the partition energy

The one-sided derivative $h(d)=\lim_{\epsilon\to0^+}(E_f[n+\epsilon d]-E_f[n])/\epsilon$ is fixed by the set of subgradients. By (4) the difference quotient does not increase as $\epsilon$ decreases, so $E_f[n+d]-E_f[n]\ge h(d)$, and $g$ is a subgradient exactly when $g\cdot d\le h(d)$ for all $d$. The function $h$ is finite at an interior point, convex as a limit of convex functions of $d$, and homogeneous, $h(\lambda d)=\lambda h(d)$ for $\lambda\ge0$. It has a subgradient $g$ at any chosen $d$, so $h(d')\ge h(d)+g\cdot(d'-d)$. The choices $d'=0$ and $d'=2d$ give $g\cdot d\ge h(d)$ and $g\cdot d\le h(d)$, hence $g\cdot d=h(d)$, and then $h(d')\ge g\cdot d'$ for all $d'$. This $g$ is a subgradient of $E_f$ that attains $h(d)$. With (12),

$$h(d)=\max_{w\ \text{optimal}}\,(-w\cdot d). \tag{22}$$

When $w$ is unique, $h$ is linear and $E_f$ is differentiable:

$$\frac{\partial E_f}{\partial n_i}=\mu-v_{p,i}. \tag{23}$$

In the case (21), $-w\cdot d=-v_p\cdot d+\mu\sum_i d_i$. For $d=+e_i$, the unit vector on site $i$, the maximum is at $\mu_>$. For $d=-e_i$ it is at $\mu_<$ and gives $h=v_{p,i}-\mu_<$, whose negative is the slope from below:

$$\frac{\partial E_f}{\partial n_i}\Big|_{+}=\mu_>-v_{p,i},\qquad \frac{\partial E_f}{\partial n_i}\Big|_{-}=\mu_<-v_{p,i}. \tag{24}$$

For number-conserving $d$ the term in $\mu$ drops out, and $h(d)=-v_p\cdot d$ in both cases.

Let $E_v[n']$ be the minimum of $\mathrm{Tr}\,\Gamma\hat H[v]$ over $N$-electron ensembles with density $n'$, and let $n$ now be the ground-state density of $v$, so that $E_v[n]=E_N[v]\equiv E$. The argument from (8) to (22) applies to this one-fragment problem within the plane $\sum_i n'_i=N$. The multiplier $w=0$ is optimal, because the ground state of $v$ has density $n$, and by (19) it is unique up to a constant. The derivative of $E_v$ along any number-conserving $d$ is therefore zero. The partition energy $E_p[n']=E_v[n']-E_f[n']$ then obeys

$$\frac{d}{d\epsilon}E_p[n+\epsilon d]\Big|_{0}=0-(-v_p\cdot d)=v_p\cdot d,\qquad \sum_i d_i=0, \tag{25}$$

which is $\delta E_p/\delta n=v_p+\text{const}$ at the ground-state density. Its content is seen by separating the potential terms. In (2) the term $v_\alpha\cdot n_\alpha$ is fixed by the constraint, so $E_\alpha[n_\alpha]=F[n_\alpha]+v_\alpha\cdot n_\alpha$ with $F$ the constrained minimum of $\hat T+\hat W$, and likewise $E_v[n]=F_N[n]+v\cdot n$. Using $v\cdot n=\sum_\alpha v_\alpha\cdot n$,

$$E_p=F_N[n]-\sum_\alpha F[n_\alpha]+\sum_\alpha v_\alpha\cdot(n-n_\alpha). \tag{26}$$

The first part is the non-additive kinetic and interaction energy, and the last is the energy of each fragment's electrons in the other fragments' potentials. In applications $n$ is unknown, $E_p$ is approximated, and (25) is used to generate $v_p$ self-consistently. An approximate $E_p$ carries no guarantee that this loop has a single solution. If in addition the fragment energy is approximated by a function that is differentiable in $N_\alpha$ at the integers, then $\mu^-_\alpha=\mu^+_\alpha$ for every $N_\alpha>0$, the bracket (16) is closed for every non-empty fragment, and the kink that holds two non-empty fragments at integer numbers over a range of parameters is lost. A range with an empty fragment, where $\mu^-=-\infty$, remains possible.

### Fixed fragment numbers and the working algorithm

$D[w]$ has a kink wherever the minimizing sector in (9) changes, and in the fractional case its maximum sits on such a kink. For two fragments, a constant shift $w\to w+c$ adds $cM$ to each $E_M$. For small $c>0$ each fragment selects its lower sector and $D$ changes by $c(p_A+p_B-N)$; for small $c<0$ it selects the upper one and $D$ changes by $c(p_A+p_B+2-N)$. With $N$ integer and both fragments fractional, $p_A+p_B=N-1$, and $D$ falls by $|c|$ on either side. A gradient method is poorly suited to such a maximum, and it is better to fix the numbers in an inner problem.

For two fragments let $G(n,\nu)$ be the minimum (3) with the extra condition $N_A=\nu$, so that $E_f[n]=\min_\nu G(n,\nu)$. It is jointly convex by the mixing argument. For $0<\nu<N$ the point $(n,\nu)$ is interior, being the image of the interior densities $n_A=(\nu/N)n$ and $n_B=n-n_A$ under a linear map onto the space of pairs. A subgradient $(-y,s)$ exists, and for arbitrary ensembles with total density $n'$ and number $N_A'$ the analogue of (11) is

$$\mathrm{Tr}\,\Gamma_A\big(\hat H[v_A+y]-s\hat N\big)+\mathrm{Tr}\,\Gamma_B\hat H[v_B+y]\ \ge\ G(n,\nu)+y\cdot n-s\nu, \tag{27}$$

with equality for the ensembles optimal at $(n,\nu)$. These minimize the left side, so they are ground ensembles of a common potential $y$, with chemical potential $s$ for $A$ and $0$ for $B$. In a general gauge $y=v_p-\mu_B$ and $s=\mu_A-\mu_B$. One potential is still shared at frozen numbers; only the equality of the chemical potentials is lost. The argument (15) gives $\mu_\alpha^-\le\mu_\alpha\le\mu_\alpha^+$ for each fragment separately, and (19) gives $v_p$ uniquely in a fixed gauge. The rule (22) applied to the direction of $\nu$ then yields, at fixed $n$ and integer $N$,

$$\frac{\partial G}{\partial\nu}=\mu_A-\mu_B\ \ (\nu\ \text{fractional}),\qquad \frac{\partial G}{\partial\nu}\Big|_{\pm}=\mu_A^\pm-\mu_B^\mp\ \ (\nu\ \text{integer}). \tag{28}$$

The slope of the convex function $G(n,\nu)$ rises with $\nu$ and jumps at an integer by the sum of the two gaps, $(\mu_A^+-\mu_A^-)+(\mu_B^+-\mu_B^-)$. A minimum with $0<\nu<N$ lies at an integer when zero falls inside the jump, which is (18), and otherwise at a root of $\mu_A=\mu_B$. A minimum at an end point, where one fragment is empty, is treated separately below.

Restricting (27) to ensembles with $N_A=\nu$ and $N_B=N-\nu$ cancels the terms in $s$ and makes the inequality independent of the gauge. Minimizing its left side, and noting that the opposite inequality holds for every potential as in (10),

$$G(n,\nu)=\max_{v_p}W[v_p],\qquad W[v_p]=\bar E(\nu;v_A+v_p)+\bar E(N-\nu;v_B+v_p)-v_p\cdot n. \tag{29}$$

Where (6) holds, $W$ is smooth. For the nondegenerate ground state $|0\rangle$ of a block, perturbation theory in $\delta\cdot\hat n$ gives $E_M[u+\delta]=E_M[u]+\delta\cdot n_M+\frac12\sum_{ij}\delta_i\chi_{ij}\delta_j+\dots$ with

$$\chi_{ij}=2\sum_{k\ne0}\frac{\langle0|\hat n_i|k\rangle\langle k|\hat n_j|0\rangle}{E_{(0)}-E_{(k)}}, \tag{30}$$

where $E_{(k)}$ are the eigenvalues in the block and the eigenvectors are real. The quadratic form is a sum of non-positive terms. It vanishes only if $(\delta\cdot\hat n)|0\rangle$ is proportional to $|0\rangle$, which by the argument after (19) means constant $\delta$. With the densities and response matrices of a fragment averaged with the weights of (6), the gradient of $W$ is $n_A+n_B-n$ and its Hessian is $\chi_A+\chi_B$, which has one zero eigenvalue, the gauge direction, and is negative definite otherwise. Newton's step on the zero-mean subspace is

$$\delta v_p=-(\chi_A+\chi_B)^{-1}(n_A+n_B-n). \tag{31}$$

The procedure is to solve (29) by (31) at the candidate integers, evaluate the one-sided slopes (28), stop if they bracket zero, and otherwise search for the root of $\mu_A-\mu_B$ in the interval towards which $G$ descends. Evaluating $D[v_p-\mu]$ with all sectors at the end shows whether (6) was legitimate, since by (10) equality of $D$ with the partition's energy proves optimality.

A partition that keeps $n$ and the optimal numbers but displaces density, $n_A+d$ and $n_B-d$ with $\sum_i d_i=0$, shows how the shared potential is tied to the minimum. Each displaced density is a ground ensemble density of $v_\alpha+u_\alpha$ for its own $u_\alpha$, and the one-fragment form of (22) gives $\partial E_\alpha/\partial n_\alpha=-u_\alpha$ along number-conserving directions. To first order $u_A=v_p+\chi_A^{-1}d$ and $u_B=v_p-\chi_B^{-1}d$. Integrating, the terms $-v_p\cdot d$ and $+v_p\cdot d$ cancel, and to second order

$$\Delta E=-\tfrac12\,d\cdot(\chi_A^{-1}+\chi_B^{-1})\,d>0,\qquad u_A-u_B=(\chi_A^{-1}+\chi_B^{-1})\,d\ne0. \tag{32}$$

The energy rises at second order in $d$, while the potentials separate at first order.

### The limit of an empty fragment

If $N_B=0$, then $n_A=n$ and fragment $A$ must be an $N$-electron ground state with the molecular density. The potential $v=v_A+v_B$ does this, and by uniqueness $v_p=v_B+\text{const}$. Fragment $B$ then sees $v_B+v_p=2v_B+\text{const}$. The constant shifts all chemical potentials equally and is dropped. For $N=2$, with $E_M[v]$ and $E_M[2v_B]$ convex in $M$, the relevant slopes are $\mu_A^-=E_2[v]-E_1[v]$, $\mu_B^-=-\infty$ and $\mu_B^+=E_1[2v_B]$, and $\mu_A^-\le\mu_A^+$ holds by (7). Condition (18) reduces to

$$E_2[v]-E_1[v]\le E_1[2v_B]. \tag{33}$$

Fragment $B$ stays empty only if the molecule binds its second electron at least as strongly as a well of twice the depth of $v_B$ binds one. The doubling arises because the potential that distorts $A$ into the molecular density is shared, and so acts on $B$ as well.

### Worked example: a four-site Hubbard chain

The model is an open chain with $L=4$, on-site repulsion $U=2$, $N=2$ electrons, $v_A=(0,-a,0,0)$ and $v_B=(0,0,-2,0)$. These are round model parameters. All energies are in units of the hopping $t$, and the gauge is $\sum_i v_{p,i}=0$. Each $E_M[u]$ is the lowest eigenvalue from exact diagonalization of the block with the smallest $|S_z|$, which contains a member of every spin multiplet. The target $n$ is the exact ground-state density of $v_A+v_B$. The inner problem (29) was solved by Newton's method (31) with a line search, and roots were located by Brent's method.

Problem (3) was also minimized directly, with no condition on chemical potentials. Each fragment is described by a normalized real vector in the sectors $M=0,\dots,4$. Since all operators are block diagonal, its expectation values are those of the ensemble whose weights are the squared norms of the sector components. The density and normalization constraints were imposed by an augmented Lagrangian with trust-region Newton steps. The result is an upper bound on $E_f$, and $D$ is a lower bound.

For $a=4$ the molecule has $E=-8.157881$ and $n=(0.09673,\,1.31241,\,0.54724,\,0.04362)$. The root of $\mu_A-\mu_B$ lies at $N_A=1.521504$, $N_B=0.478496$, with

$$v_p=(0.15900,\,-0.09710,\,-0.45018,\,0.38828),$$
$$n_A=(0.09174,\,1.25923,\,0.15872,\,0.01180),\qquad n_B=(0.00499,\,0.05318,\,0.38852,\,0.03181).$$

The sector energies for $M=1,2,3$ are $-4.56441$, $-7.67071$, $-8.42245$ in $v_A+v_p$ and $-3.10630$, $-5.13249$, $-5.61885$ in $v_B+v_p$. Equation (17) gives

$$\mu_A=-7.67071+4.56441=-3.10630,\qquad \mu_B=-3.10630-0=-3.10630.$$

The direct minimization arrives at the same $N_A=1.521504$, with weights $0.47850$ and $0.52150$ in the sectors $M=1,2$ of $A$, weights $0.52150$ and $0.47850$ in the sectors $M=0,1$ of $B$, and none elsewhere to five decimals. Its density multiplier, used as the potential, gives $\mu_A=\mu_B=-3.106301$. Inverting each of its two fragment densities separately, by Newton's method with a single fragment, returns the $v_p$ above for both.

The fragment energies follow by removing $v_p\cdot n_\alpha$ from the ensemble energy (6). For $A$, $\bar E=-4.56441+0.521504\,(-3.10630)=-6.18436$ and $v_p\cdot n_A=0.01459-0.12227-0.07145+0.00458=-0.17455$, so $E_A=-6.0098$. For $B$, $\bar E=0.478496\,(-3.10630)=-1.48635$ and $v_p\cdot n_B=0.00079-0.00516-0.17490+0.01235=-0.16692$, so $E_B=-1.3194$. The sum is $E_f=-7.3292$, and $E_p=-8.157881+7.329240=-0.8286$. In (26) the potential term is $-4(0.05318)-2(0.15872)=-0.5302$, which leaves $-0.2985$ for the non-additive kinetic and interaction energy.

The lower bound is evaluated from (9). For $A$, $\Omega=E_1-\mu=-4.56441+3.10630=-1.45811$, and for $B$, $\Omega=E_0=0$. With $w\cdot n=v_p\cdot n-\mu N=-0.34147+6.21260=5.87113$, one finds $D=-7.3292$. At full precision $D$, computed with all sectors from $0$ to $2L=8$, and the direct upper bound both equal $-7.32924046$, so the partition is optimal over the whole Fock space. The closest unused sector is $M=2$ of $B$, which lies $E_2-2\mu=-5.13249+6.21260=1.08011$ above the occupied ones. Constant shifts of $w$ by $\pm0.1$ are small against this margin and lower $D$ by $0.10000$ on each side, the value $|c|$ derived before (27). The eigenvalues of $\chi_A+\chi_B$ are $-0.22995$, $-0.07240$, $-0.02908$ and $0$, in units of $1/t$.

Equation (23) predicts $\mu-v_{p,i}=(-3.26530,\,-3.00920,\,-2.65612,\,-3.49458)$. Central differences of the directly minimized $E_f$, in which the total number becomes fractional, give the same values, apart from $-3.49459$ on site 4. For density moved from site 3 to site 2, (25) predicts $v_{p,2}-v_{p,3}=-0.09710+0.45018=0.35308$, and the central difference of $E_v-E_f$ is $0.35308$.

Away from the optimum the function $G(n,\nu)$ behaves as follows; the slopes by central differences and the values of $\mu_A-\mu_B$ coincide to the digits shown.

| $N_A$ | $G$ | $\mu_A-\mu_B$ |
|---|---|---|
| 0.7 | $-5.8899$ | $-3.7741$ |
| 1.1 | $-7.0724$ | $-1.0160$ |
| 1.9 | $-7.1507$ | $+0.8110$ |

The slope is still negative above $N_A=1$ and positive below $N_A=2$, so by convexity both frozen integers miss the minimum: $G$ at $N_A=1$ exceeds its value at $1.1$, which is already $7.3292-7.0724=0.2568$ above $E_f$, and $G$ at $N_A=2$ exceeds its value at $1.9$, which is $0.1785$ above $E_f$. Keeping the optimal numbers but moving $0.02$ electron of $A$ from site 2 to site 3, and $0.02$ electron of $B$ the other way, raises the summed fragment energy by $0.0089$ above $E_f$, while the two zero-mean potentials differ by $0.594$ on the site of largest difference.

For $a=2.5$ the molecule has $E=-6.438079$ and $n=(0.10950,\,0.98702,\,0.80970,\,0.09378)$. At $N_A=N_B=1$ the inner problem gives

$$v_p=(-0.16850,\,-0.16594,\,0.13107,\,0.20337),$$
$$n_A=(0.08407,\,0.82584,\,0.08331,\,0.00678),\qquad n_B=(0.02543,\,0.16118,\,0.72639,\,0.08700).$$

The sector energies for $M=1,2,3$ are $-3.30262$, $-5.46142$, $-5.99331$ for $A$ and $-2.68607$, $-4.54651$, $-5.13878$ for $B$. The four chemical potentials are

$$\mu_A^-=-3.3026,\quad \mu_A^+=-5.46142+3.30262=-2.1588,\quad \mu_B^-=-2.6861,\quad \mu_B^+=-4.54651+2.68607=-1.8604,$$

and no two are equal. Condition (18) holds, with $\mu_<=\mu_B^-=-2.68607$, $\mu_>=\mu_A^+=-2.15880$ and an interval of width $0.52727$. By (28) the slope of $G$ is $-3.3026+1.8604=-1.4422$ just below $N_A=1$ and $-2.1588+2.6861=+0.5273$ just above. A convex $G$ has slope at most $-1.4422$ for all smaller $N_A$ and at least $0.5273$ for all larger, so the equation $\mu_A=\mu_B$ has no root at any fractional number. Computed from the five-decimal energies, the jump is $1.9694$, the sum of the gaps $1.1438$ and $0.8256$. The direct minimization puts all weight in $M=1$ for both fragments and gives $E_f=-5.93165379$, the value found from (29), and separate inversion of its fragment densities again returns one potential. The fragment energies are $E_A=-3.30262+0.13891=-3.1637$ and $E_B=-2.68607-0.08187=-2.7679$, where the corrections are $-v_p\cdot n_\alpha$, and $E_p=-6.438079+5.931654=-0.5064$. On site 2, (24) gives $-2.15880+0.16594=-1.99286$ from above and $-2.68607+0.16594=-2.52013$ from below; second-order one-sided differences of the directly minimized $E_f$ give $-1.99285$ and $-2.52012$. Added charge goes to $A$, which has the lower $\mu^+$, and removed charge comes from $B$, which has the higher $\mu^-$ and so gives up charge at the lower cost, $-\mu_B^-=2.6861$ against $-\mu_A^-=3.3026$ per electron.

Between the two wells the step of $v_p$ has opposite signs in the two cases: from site 2 to site 3 the potential falls by $0.353$ for $a=4$ and rises by $0.297$ for $a=2.5$. For $a=4$ its minimum lies on site 3, as in the exact limit $v_p=v_B+\text{const}$ of an empty $B$.

The optimal number as a function of the well depth is:

| $a$ | $N_A$ | $a$ | $N_A$ |
|---|---|---|---|
| 2.0 | 1.0000 | 4.5 | 1.7091 |
| 2.5 | 1.0000 | 5.0 | 1.8655 |
| 3.0 | 1.0000 | 5.5 | 1.9918 |
| 3.5 | 1.2930 | 6.0 | 2.0000 |
| 4.0 | 1.5215 | 7.0 | 2.0000 |

At $a=2$ the chain is mirror symmetric, $G$ is symmetric about $\nu=1$ and convex, and $N_A=1$ is a minimum without computation. The plateau ends at $a_1=3.033$, the root of $\mu_A^+-\mu_B^-$ at $N_A=1$. It exists because of the repulsion: at $U=0$ both gaps at one electron vanish, $G$ has no kink at $\nu=1$, and no plateau is enforced. The upper plateau begins at $a_2=5.537$, where (33) becomes an equality. Its right side is elementary. Eliminating the amplitudes of the other sites from the one-electron eigenvalue equation for a well of depth $4$ on site 3 gives $\varepsilon=-4+1/\varepsilon+1/(\varepsilon-1/\varepsilon)$, where the first fraction comes from the single site 4 and the second from the pair of sites 1 and 2. The lowest root is $E_1[2v_B]=-4.46027$, as $-4-0.22420-0.23607$ reproduces. At $a=7$ the direct minimization gives $N_B=0.000000$ and $v_p=(0.5,\,0.5,\,-1.5,\,0.5)$, which is $v_B$ with its mean $-0.5$ removed. The molecular ground state is nondegenerate and its density varies smoothly with $a$, whereas over the scanned range $N_A$ is constant on the two plateaus and varies only between them. The fragment number is a property of the partition, distinct from any site population.

The mirror image of this well, depth $4$ on site 2, is the isolated fragment $A$ at $a=4$, with the same $E_1=-4.46027$. With the interaction reversed to $U=-2$, solving (5) as a linear program over all sectors gives $\bar E(1)=-5.32558$, the mixture $(E_0+E_2)/2$, which lies $0.8653$ below $E_1$. In such a fragment the mean number one is not a vertex of the envelope, two sectors are occupied, and $\mu^-=\mu^+$ at an integer. A calculation built on (6) would report a kink of the wrong sign there, while (5), (16) and (18) remain valid.
